How Phase Mismatch Limits Faraday TE–TM Conversion in a Uniform Waveguide

**Problem**

A waveguide with a magneto-optic core is magnetised along its length. It carries one TE mode and one TM mode, and the magnetisation couples them. The coupling coefficient is κ = 10 rad/cm and the propagation constants differ by D = β_TE − β_TM = 100 rad/cm. All the light enters in the TE mode.

(a) Write the equations for the two mode amplitudes and show that they conserve power.

(b) Find the fraction η(z) of the power that is in the TM mode after a length z.

(c) Show that η never exceeds about 3.8 percent, however long the guide is, and find the shortest length at which the maximum is reached.

(d) How small must the mismatch be before half of the power can be converted?

Assume that the guide is uniform and lossless, that both modes travel forward, and that nothing is reflected. Fields vary as exp(iβz − iωt). The amplitudes a (TE) and b (TM) are scaled so that |a|² and |b|² are the powers in the modes, with total input 1. The symbol D means the full difference of the propagation constants, and κ is the coefficient that stands in the amplitude equations. These two definitions fix the factors of 2 below.

**Hints**

1. Without mismatch, Faraday rotation turns a linear polarisation through an angle κz. Write the two differential equations that describe this rotation, then give each mode its own propagation constant.

2. A phase factor common to both amplitudes has no effect on the powers. Remove the mean propagation constant, so that only D/2 remains, with opposite signs in the two equations.

3. Differentiate the TM equation once and use both first-order equations to eliminate the TE amplitude. The result is a familiar equation.

4. Two initial conditions are needed. One is the TM amplitude at z = 0. The other is its slope, which the first-order equation supplies.

5. For the bound, ask which factor in η depends on z and how large it can be.

**Solution**

*Origin of the coupling*

The form of the equations can be derived for a plane wave travelling along z. Let x be the TE and y the TM field direction. A magnetisation along z adds imaginary off-diagonal elements to the relative permittivity:

ε_xx = n_TE², ε_yy = n_TM², ε_xy = ig, ε_yx = −ig.

Here g is real and changes sign with the magnetisation. Maxwell's equations give, with k₀ the vacuum wavenumber,

E″ = −k₀² ε E.

For forward waves, try a first-order equation with a constant matrix N:

E′ = i k₀ N E.

Differentiating once more gives E″ = −k₀² N² E, so N² = ε is required. Choosing positive eigenvalues for N selects the forward waves. Write N with diagonal elements N₁ and N₂ and off-diagonal elements N_xy = iq, N_yx = −iq. Multiplying out N² gives

(N²)_xx = N₁² + q²,
(N²)_xy = iq(N₁ + N₂).

The second line must equal ig, so q = g/(N₁ + N₂). The first must equal n_TE², so N₁ differs from n_TE by about q²/(2n_TE). In the example below q is about 2.5 × 10⁻⁴, which makes this correction of order 10⁻⁸. It is negligible beside the index mismatch of 2.5 × 10⁻³. The same holds for N₂, and therefore

E_x′ = iβ_TE E_x − κE_y,
E_y′ = iβ_TM E_y + κE_x,
κ = k₀ g/(n_TE + n_TM).

The opposite signs of the κ terms come from i·(iq) = −q and i·(−iq) = +q. If the two indices are equal, the solution apart from a common phase is E_x = cos κz, E_y = sin κz. The field stays linear and turns through κz, so κ is the Faraday rotation per unit length.

In a real guide the modes have transverse profiles, and κ also contains their overlap in the magneto-optic material. The problem gives κ directly, so this overlap is already included.

*(a) Amplitude equations and power*

The mode amplitudes obey

a′ = iβ_TE a − κb,
b′ = iβ_TM b + κa.

Let β̄ = (β_TE + β_TM)/2, and set a = A exp(iβ̄z), b = B exp(iβ̄z). The powers are unchanged, since the common factor has modulus 1. With β_TE − β̄ = D/2 and β_TM − β̄ = −D/2, and with the shorthand δ = D/2,

A′ = iδA − κB,
B′ = −iδB + κA.

For any complex amplitude, (|A|²)′ = 2 Re(A*A′). The terms in δ give purely imaginary products and drop out:

(|A|²)′ = −2κ Re(A*B),
(|B|²)′ = +2κ Re(B*A) = +2κ Re(A*B).

The last equality holds because B*A is the complex conjugate of A*B. The sum of the two rates is zero, so |A|² + |B|² stays at 1. The same equations show that the direction of power flow depends on the relative phase of A and B.

*(b) Converted fraction*

Differentiate the second amplitude equation:

B″ = −iδB′ + κA′.

The first amplitude equation gives κA′ = iδ(κA) − κ²B. The second, rearranged, gives κA = B′ + iδB. Together,

κA′ = iδB′ + (iδ)(iδ)B − κ²B = iδB′ − δ²B − κ²B.

Inserted into B″, the two terms in B′ cancel:

B″ = −(κ² + δ²)B = −Ω²B,
Ω² = κ² + D²/4.

This is the harmonic oscillator equation. Its general solution is B = C₁ cos Ωz + C₂ sin Ωz. No light enters in TM, so B(0) = 0 and C₁ = 0. With A(0) = 1 the second amplitude equation gives B′(0) = κ, so C₂Ω = κ. Hence

B(z) = (κ/Ω) sin Ωz,
η(z) = |B|² = (κ²/Ω²) sin² Ωz.

Two limits help to read this result. For a short guide, Ωz ≪ 1, the sine may be replaced by its argument and η ≈ κ²z². The mismatch has dropped out, because the modes have not yet had the length to get out of step. For D = 0, Ω = κ and η = sin² κz, which reaches 1 at κz = π/2: without mismatch, conversion can be complete.

*(c) The bound*

The length enters only through sin² Ωz, which is at most 1. Therefore, at every z,

η ≤ κ²/(κ² + D²/4).

For the given values,

κ² = 100 rad²/cm²,
D²/4 = 10000/4 = 2500 rad²/cm²,
Ω² = 2600 rad²/cm²,
η_max = 100/2600 = 1/26 = 3.846 percent.

This is the "about 3.8 percent" of the question. The limit itself is 1/26, slightly above 3.800 percent, and it is actually reached. The first time is at Ωz = π/2. With Ω = 50.99 rad/cm,

L = π/(2Ω) = 0.03081 cm = 308.1 µm.

Beyond L the TM power falls again, and at 2L all of it has returned to TE. A longer guide repeats this cycle and gains nothing.

The reason is a phase slip, which is clearest when little light is converted. Take the TE amplitude as undepleted, A ≈ exp(iδz), and write B = F exp(−iδz) to remove the natural phase of the TM mode. The second amplitude equation becomes

F′ = κ exp(2iδz) = κ exp(iDz).

Each short piece of guide adds a contribution of equal size, but its phase advances as Dz. Adding them up gives

F = κ[exp(iDz) − 1]/(iD), |F| = (2κ/D)|sin(Dz/2)|.

The sum grows until Dz = π. After that, newly converted light interferes destructively with what is already there. The largest value of |F|² is 4κ²/D² = 4 × 100/10000 = 4 percent. This estimate lies 4 percent, relative to the full result, above 3.846 percent. The difference is the term κ² in the denominator, which the undepleted estimate leaves out.

A comparison at fixed length shows the cost of the mismatch. With D = 0 and the same κ, a guide of 308.1 µm would convert 9.19 percent and would still be gaining. With D = 100 rad/cm it has reached its maximum of 3.85 percent.

*(d) Half conversion*

The maximum is at least one half if

κ²/(κ² + D²/4) ≥ 1/2.

Multiplying by the positive denominator and by 2 gives 2κ² ≥ κ² + D²/4, so

|D| ≤ 2κ = 20 rad/cm.

The given mismatch is five times too large.

Half of the power in each mode is what a linear polarisation turned by 45° has, but equal powers alone do not make such a state. At the first maximum B = κ/Ω and B′ = 0, so κA = B′ + iδB gives A = iδ/Ω. The two amplitudes are a quarter cycle out of phase. At D = 2κ they are also equal in size, and for plane waves this is circular polarisation. A linear state at 45° needs the relative phase to be right as well. With D = 0 it is reached at κz = π/4, a length of 785.4 µm.

**The numbers in a real setting**

The values suit a waveguide of bismuth-substituted iron garnet near 1550 nm. The iron ions carry the magnetism that produces the Faraday effect, and bismuth strengthens it. The coupling of 10 rad/cm is 573 deg/cm, a plausible rough size for this class of material. At 1550 nm, k₀ = 40537 rad/cm, so the mismatch corresponds to an index difference of

D/k₀ = 100/40537 = 2.47 × 10⁻³.

Half conversion would need 0.49 × 10⁻³ or less. With a rough index of 2.2, the coupling corresponds to g = 1.09 × 10⁻³ for plane waves; in a film about 2 µm thick the mode overlap is near 0.99, so g would be about 1 percent larger. A mismatch of a few thousandths is reasonable for a garnet film about 2 µm thick on a garnet substrate; a film of 1 µm has a mismatch several times larger. A 2 µm film with substrate index 1.94 and air above carries three modes of each polarisation, so it does not literally meet the assumption of one TE and one TM mode. The higher TM modes are weakly coupled and far out of step, and they leave the maximum at 3.846 percent. A film thin enough to be single-mode, below about 1 µm, has a geometric mismatch above 700 rad/cm. Silicon wire guides with a garnet cladding can have a far larger TE–TM mismatch unless their cross-section is chosen to reduce it, and for a given κ the bound then falls roughly as 1/D².

The mismatch D depends on film thickness, guide width and any strain birefringence of the film, so an error in any of these changes the bound. At fixed κ, a value of D that is 10 percent lower raises the maximum to 4.71 percent, and one that is 10 percent higher lowers it to 3.20 percent. The coupling changes with temperature and composition. At fixed D, a change of κ by −10 or +10 percent gives 3.14 or 4.62 percent. The two errors can also combine: κ 10 percent higher with D 10 percent lower gives 121/(121 + 2025) = 5.64 percent, and the opposite gives 81/(81 + 3025) = 2.61 percent. If D and κ are each known to within 10 percent, the model therefore places the maximum between roughly 2.6 and 5.6 percent. Larger errors in D are easy to make. In a film about 2.3 µm thick, a thickness error of 10 percent moves D by 22 to 32 percent and the maximum to between 2.3 and 6.2 percent. An extra birefringence of 5 × 10⁻⁴ shifts D by 20 rad/cm and the maximum to 2.7 or 5.9 percent.

Loss requires a more careful statement of the bound. Take rough losses of 10 dB/cm for TE and 5 dB/cm for TM; good epitaxial garnet guides can do better. The TM power, relative to the input, then peaks at 3.65 percent, below the lossless limit. The TM share of the surviving light behaves differently. It reaches 3.91 percent within the first cycle of length 2L and 6.95 percent within 1 cm. A loss common to both modes would cancel from this share, so the excess comes from the difference between the losses: here TE light is removed faster than TM light. A measurement that normalises to the transmitted power can thus exceed 1/26 without contradicting the lossless result.

Reflections at faces that treat both polarisations alike lead to the same distinction. Consider a plane-wave slab with uncoated faces in air. It has two polarisations that pass through unchanged in form, with transmission amplitudes f₁ and f₂. For TE input the TM output is a fixed constant times f₁ − f₂, since it must vanish when the two are equal. Without reflections |f₁| = |f₂| = 1, and the difference reaches 2 at the maximum of η. A passive slab has |f₁| ≤ 1 and |f₂| ≤ 1, so reflections cannot make the difference larger than 2. For slab lengths up to 2L, the computed TM power indeed peaks at 3.846 percent of the input, while its share of the transmitted light reaches 4.15 percent. This argument does not carry over to the facets of a guide, which reflect TE and TM differently. The two polarisations are then mixed at each reflection, and the TM power relative to the input can exceed 1/26. For field reflection coefficients of 0.45 (TE) and 0.30 (TM) it reaches about 3.96 percent.

The first-order equations themselves introduce little error here. The plane-wave Maxwell solution without reflections gives a maximum of 3.846 percent for the squared field and 3.844 percent for the energy flux. These differ by about 0.06 percent of their value.

The definition of the mismatch matters much more. If 100 rad/cm were half the difference of the propagation constants, D would be 200 rad/cm and the maximum would be 100/(100 + 10000) = 0.99 percent.

Finally, reversing the magnetisation changes the sign of κ, and η, which contains κ², stays the same. Light travelling backwards through the plane-wave model obeys the same equations in the distance travelled, with x and y held fixed. A return trip, after a mirror that treats both polarisations alike, therefore acts like a second length of the same guide. With D = 0 the polarisation keeps turning in the same sense in space, so the rotation is doubled instead of undone; this is the nonreciprocal property. With mismatch the doubled length follows the cycle of part (c): light sent through a length L and reflected back has travelled 2L and returns entirely in TE. In the uniform guide, nonreciprocity does not make the converted power differ between the two directions.

**Variation 1: reversing the magnetisation periodically**

*The sign of κ is reversed after every length L = π/(2Ω), with D unchanged and no reflection at the boundaries. How much power is converted after an even number M of sections?*

The amplitude equations have the matrix form v′ = Gv, where v contains A and B and, with rows separated by a semicolon,

G = [iδ, −κ; κ, −iδ].

Multiplying out gives G² = −(δ² + κ²) times the unit matrix, that is, −Ω² times the unit matrix. The exponential series for exp(Gz) therefore separates into a cosine and a sine:

U(z) = cos Ωz + (G/Ω) sin Ωz.

At z = L the cosine vanishes and U = G/Ω. Define φ by cos φ = δ/Ω and sin φ = κ/Ω, so that tan φ = 2κ/D. With c = cos φ and s = sin φ, the sections with positive and negative κ are

U₊ = [ic, −s; s, −ic],
U₋ = [ic, s; −s, −ic].

Light passes U₊ first, so a pair is described by

U₋U₊ = [s² − c², −2isc; −2isc, s² − c²] = −(cos 2φ + iX sin 2φ),

where X exchanges the two amplitudes. Since X² = 1, multiplying such factors adds their angles, just as for ordinary complex exponentials. After M/2 pairs the angle is Mφ. For TE input the TM amplitude has modulus |sin Mφ|, so

η_M = sin²(Mφ).

Here tan φ = 0.2 and φ = 11.31°. Two sections give 14.79 percent, four give 50.42 percent and eight give 99.99 percent. Four sections have a total length of 1232 µm, compared with 785.4 µm for half conversion in a guide with D = 0 and the same κ.

The bound of part (c) has not failed: it applies to each uniform section with pure input, and this guide is not uniform. While Mφ is below 90°, each reversal comes at the point where new contributions would begin to subtract, and the change of sign makes them add. Beyond that, here after eight sections, sin²(Mφ) falls again and the power flows back to TE. The eight-section figure supposes that every section has the design length and the same D.

**Variation 2: light in both modes at the input**

*The guide is uniform again, but the input may be any superposition of TE and TM. What is the largest possible increase of the TM power?*

From the matrix U(z) above, the output TM amplitude is

B(z) = U₂₁A(0) + U₂₂B(0),

with |U₂₁|² = (κ²/Ω²) sin² Ωz = η and

|U₂₂|² = cos² Ωz + (δ²/Ω²) sin² Ωz = 1 − η.

The last step uses δ² = Ω² − κ². Set √η = sin ψ, so √(1 − η) = cos ψ. Let the input have |A(0)| = cos χ and |B(0)| = sin χ, with both angles between 0 and 90°. The output amplitude is largest if the two terms add in phase:

|B(z)| ≤ sin ψ cos χ + cos ψ sin χ = sin(χ + ψ).

The increase of TM power is then at most

sin²(χ + ψ) − sin² χ = sin(2χ + ψ) sin ψ ≤ sin ψ = √η.

Equality is possible: choose the input phases so that the terms add, and choose 2χ + ψ = 90°. The largest √η along the guide is κ/Ω, so the greatest increase is

κ/Ω = 1/√26 = 19.61 percent of the total power.

For this best case the initial TM power is sin² χ = (1 − cos 2χ)/2 = (1 − sin ψ)/2 = 40.2 percent, and the final one is 59.8 percent. Exchanging the roles of TE and TM gives the same limit for a decrease.

The change is larger than 3.85 percent because the converted field now interferes with TM light that was already present. Its effect on the power is of first order in κ/Ω, whereas for pure TE input it is of second order. The limit of 1/26 therefore requires a pure input mode as well as a uniform guide. The values of the two-mode model are listed in the numerical output.

Computed values

```
Coupling kappa: 10.0 rad/cm
Full mismatch D: 100.0 rad/cm
Vacuum wavelength: 1550 nm
TM index (rough): 2.20 (no unit)
Vacuum wavenumber k0: 40536.7 rad/cm
Index mismatch: 2.467 x 1e-3
Gyrotropy g: 1.086 x 1e-3
Faraday rotation from Maxwell, D=0: 10.0000 rad/cm
Same rotation: 573.0 deg/cm
Omega: 50.990 rad/cm
Omega squared: 2600.0 rad^2/cm^2
Length of first peak L: 308.1 um
Upper bound from formula: 3.8462 percent
Inverse of bound: 26.000 (no unit)
Peak from matrix scan: 3.8462 percent
Peak from Maxwell, field squared: 3.8462 percent
Peak from Maxwell, energy flux: 3.8440 percent
Peak if 100 rad/cm is half difference: 0.990 percent
Largest power change, mixed input: 19.61 percent
Conversion at L if D=0: 9.19 percent
Length for 50 percent if D=0: 785.4 um
Largest D allowing 50 percent: 20.0 rad/cm
Index mismatch at that D: 0.493 x 1e-3
Angle phi: 11.31 deg
Sign-reversed guide, 2 sections: 14.79 percent
Sign-reversed guide, 4 sections: 50.42 percent
Sign-reversed guide, 8 sections: 99.99 percent
Length of 4 sections: 1232.2 um
Peak with D times 0.9: 4.71 percent
Peak with kappa times 0.9: 3.14 percent
Peak with D times 1.1: 3.20 percent
Peak with kappa times 1.1: 4.62 percent
TE loss (rough): 10.0 dB/cm
TM loss (rough): 5.0 dB/cm
Lossy guide, peak TM power / input: 3.648 percent
Lossy guide, peak TM share in first beat: 3.913 percent
Lossy guide, peak TM share within 1 cm: 6.95 percent
Bare facets, peak TM power / input: 3.846 percent
Bare facets, peak TM share of transmitted: 4.152 percent
```
